# Six photovoltage regions in a dual-gated graphene junction

**Q:** I focus a laser on the junction between two separately gated halves of a graphene strip and map the open-circuit voltage against both gates. Two dopings meet at one junction, so I expected one sign change. Why do I see six regions of alternating sign? Start with what the voltage measures.

**A:** It measures a difference of Seebeck coefficients. Let $x$ run from the left contact to the right one, with the junction at $x=0$. I use atomic units in the algebra ($e=\hbar=m_e=1$) and keep $k_B$. Let $\phi$ be the potential a voltmeter reads, and $E=-\nabla\phi$. The sheet current density is

$$\mathbf j=\sigma(\mathbf E-S\nabla T).$$

Assume that each half is uniform, that the side edges are insulated, that both contacts sit at the bath temperature $T$, and that the heating is small enough for $\sigma$ and $S$ to be taken at $T$.

A small spot can drive circulating currents, but at open circuit the total current through every cross-section is zero. Averaging $j_x$ over the width, with $\sigma$ and $S$ uniform within a half, gives $\partial_x\bar\phi=-S\,\partial_x\bar\theta$, where $\theta$ is the temperature rise and bars denote width averages. The rise climbs from zero to $\Delta T$ on the left and returns to zero on the right, so

$$V=\phi_{\rm right}-\phi_{\rm left}=-S_1\Delta T-S_2(0-\Delta T)=(S_2-S_1)\Delta T .$$

**Q:** The gates also change how hot the junction gets. Could that produce sign changes?

**A:** It changes the size of $V$, not its sign. Let $\kappa_i$ be the electronic heat conductance of half $i$, $g$ the cooling power to the lattice per area and per unit temperature rise, and $q(x)$ the width-averaged absorbed power per area. Then

$$\frac{d}{dx}\left(\kappa\frac{d\bar\theta}{dx}\right)-g\bar\theta+q=0 .$$

For a unit line source at the junction and long arms, the solution is $\bar\theta=\theta_0e^{-|x|/\xi_i}$ with $\xi_i=\sqrt{\kappa_i/g}$. The heat leaving on the two sides must add to one, so $\theta_0(\kappa_1/\xi_1+\kappa_2/\xi_2)=1$. The heat operator is symmetric, so a source at $x$ warms the junction as much as the same source at the junction warms $x$. Therefore

$$\Delta T=\frac{\int q(x)\,e^{-|x|/\xi_{i(x)}}dx}{\kappa_1/\xi_1+\kappa_2/\xi_2}>0,$$

where $i(x)$ is the half containing $x$. Every sign change of $V$ must come from $S_2-S_1$.

**Q:** Then what does $S$ look like as I change the carrier density?

**A:** Measure the energy $\varepsilon$ and the chemical potential $\mu$ from neutrality, with $\mu>0$ for electron doping. Let $f$ be the Fermi function and $u=\varepsilon-\mu$. In Boltzmann transport, electrons at energy $\varepsilon$ are driven by the gradient of the electrochemical potential $-\phi$ and by $(u/T)\nabla T$. Their charge is $-1$, so along $x$

$$j=\int\sigma(\varepsilon)(-f')\left[E+\frac uT\,\partial_xT\right]d\varepsilon=K_0E+\frac{K_1}{T}\partial_xT,$$

$$K_m=\int\sigma(\varepsilon)\,u^m(-f')\,d\varepsilon .$$

Comparison with the first equation gives $\sigma=K_0$ and $S=-K_1/(K_0T)$. Weighting the particle flow by $u$ gives the heat current $-K_1E-(K_2/T)\partial_xT$. At zero mean current $E=-K_1\partial_xT/(K_0T)$, hence $\kappa=(K_2-K_1^2/K_0)/T$.

I now need a model for $\sigma(\varepsilon)$. Take one that is equal for electrons and holes, has a floor at neutrality, and grows in proportion to the carrier density:

$$\sigma(\varepsilon)=\sigma_{\min}\left(1+\frac{\varepsilon^2}{\Delta^2}\right).$$

Put $\varepsilon=\mu+u$. The weight $-f'$ is even in $u$, integrates to one, and has second moment $\pi^2(k_BT)^2/3$. Odd powers of $u$ drop out, leaving

$$K_0=\frac{\sigma_{\min}}{\Delta^2}(\mu^2+D^2),\qquad D^2=\Delta^2+\frac{\pi^2(k_BT)^2}{3},$$

$$K_1=\frac{\sigma_{\min}}{\Delta^2}\,2\mu\,\frac{\pi^2(k_BT)^2}{3}.$$

Their ratio is

$$S=-\frac{A\mu}{\mu^2+D^2},\qquad A=\frac{2\pi^2k_B^2T}{3}.$$

This holds at any temperature within the model; no low-temperature expansion was made.

**Q:** What makes it turn over?

**A:** Since $dK_0/d\mu=2\mu\sigma_{\min}/\Delta^2$, the result can also be written

$$S=-\frac{\pi^2k_B^2T}{3}\,\frac{d\ln K_0}{d\mu}.$$

The Seebeck coefficient follows the relative slope of the thermally averaged conductivity. At neutrality that conductivity has its minimum, so the slope is zero. Far away it grows as $\mu^2$, so the relative slope falls as $2/\mu$. In between, $dS/d\mu=-A(D^2-\mu^2)/(\mu^2+D^2)^2$ vanishes at $|\mu|=D$, where $|S|=A/(2D)$.

**Q:** And how does one turning point on each side of neutrality give six regions?

**A:** Subtract the two coefficients over a common denominator. The numerator is

$$-A\left[\mu_2(\mu_1^2+D^2)-\mu_1(\mu_2^2+D^2)\right]$$

$$=-A\left[\mu_1\mu_2(\mu_1-\mu_2)+D^2(\mu_2-\mu_1)\right].$$

Taking out $\mu_2-\mu_1$ gives

$$S_2-S_1=\frac{A(\mu_2-\mu_1)(\mu_1\mu_2-D^2)}{(\mu_1^2+D^2)(\mu_2^2+D^2)} .$$

The first factor vanishes when the halves are equally doped. The second vanishes when they have different dopings of the same sign, one below the peak and one above it, with equal $S$. This is the hyperbola $\mu_1\mu_2=D^2$, which has one branch in each equal-sign quadrant and meets the diagonal at $\pm(D,D)$.

Consider the side $\mu_2<\mu_1$. It has three parts:

- both halves electron-doped with $\mu_1\mu_2>D^2$, where $V<0$;
- $\mu_1\mu_2<D^2$, where $V>0$; this part contains the whole quadrant with electrons on the left and holes on the right;
- both halves hole-doped with $\mu_1\mu_2>D^2$, where $V<0$.

The middle part is a single region: from any equal-sign point in it, the smaller $|\mu_i|$ can be taken through zero without leaving it. The side $\mu_2>\mu_1$ has the same three parts with opposite signs, making six.

To see the alternation, go round the origin on a circle of radius $R$ at angle $\alpha$. The diagonal is crossed twice. The hyperbola requires $\sin2\alpha=2D^2/R^2$, which has four solutions if $R>\sqrt2D$. Each crossing reverses one factor, so there are six alternating signs.

**Q:** Does this depend on your particular conductivity?

**A:** The hyperbola does; the count needs less. Suppose $S$ is continuous and odd in density, and $|S|$ rises strictly from zero to one peak and then falls strictly towards zero. Each nonzero density away from the peak then has exactly one different partner with the same $S$, on the other side of the peak. The nearer one density is to neutrality, the farther out its partner lies. This again gives one curve across the diagonal in each equal-sign quadrant. For example, $\sigma\propto\sqrt{1+\varepsilon^2/\Delta^2}$, with the integrals done numerically for the device below, also gives six regions.

If $S$ were monotonic, equal $S$ would require equal density and there would be two regions. The same happens if your sweep is too short: for $|\mu_i|\ll D$, $S\simeq-A\mu/D^2$ and $V\propto-(\mu_2-\mu_1)$. All four outer regions appear only when both densities can pass the peak. If only one can, at most two of them appear, because $\mu_1\mu_2>D^2$ can then be met only with that density as the larger one.

**Q:** My axes are gate voltages, not chemical potentials.

**A:** That bends the picture without changing the count. With fourfold degeneracy and band velocity $v$, filling the cone to energy $\varepsilon$ gives density $\varepsilon^2/(\pi v^2)$. At temperature $T$ the net density is

$$n(\mu)=\int{\rm sgn}(\varepsilon)\frac{\varepsilon^2}{\pi v^2}(-f')\,d\varepsilon,$$

which is odd and increasing. Let a back gate act on both halves and a transparent top gate on the right half only, with densities per volt $c_b$ and $c_t$ and no offset doping. Then

$$n_1=c_b(V_b-\mu_1),$$

$$n_2=c_b(V_b-\mu_2)+c_t(V_t-\mu_2).$$

Here $\mu_i$ in eV is read as volts. The first equation fixes $\mu_1$ from $V_b$, the second then fixes $\mu_2$, and both can be inverted. Such a continuous, invertible map cannot merge or split regions. The line of equal doping becomes $V_t=\mu_1$, which is nearly horizontal if $V_t$ is the vertical axis.

**Q:** Put in numbers for a device on SiO2.

**A:** Take 300 K, 300 nm of SiO2 under the strip and 30 nm under the top gate, with relative permittivity 3.9. This gives $c_b=7.184\times10^{10}$ and $c_t=7.184\times10^{11}$ cm$^{-2}$/V. I choose $v=10^6$ m/s, a mobility of 5000 cm$^2$/Vs and a floor $\sigma_{\min}=4e^2/h=0.155$ mS. This is the floor of $\sigma(\varepsilon)$; the minimum a measurement would show at 300 K is the thermal average $K_0(0)=\sigma_{\min}D^2/\Delta^2\approx7.3\,e^2/h$.

The floor equals the conductivity of $\sigma_{\min}/(e\times\text{mobility})=1.93\times10^{11}$ carriers per cm$^2$. The energy at which the cone holds that density is $\Delta=0.0513$ eV. With $k_BT=0.02585$ eV,

$$D=\sqrt{0.0513^2+\pi^2(0.02585)^2/3}=0.0695\ \text{eV}.$$

Using $\Delta$ alone, the low-temperature limit, would put the peak 26% too low relative to $D$. With $A=14.66$ µV eV/K, the peak is $14.66/(2\times0.0695)=105$ µV/K, at $5.0\times10^{11}$ cm$^{-2}$.

For the heating, take 20 µW on a strip 2000 nm wide, an absorbed fraction of 0.023, a Gaussian spot with a standard deviation of 250 nm along each axis, and $g=5\times10^4$ W/m$^2$K. The formula for $\Delta T$ then gives 3.2 to 3.3 K at the points used here, roughly 1% of $T$. This is an average over the width; under the centre of a spot in the middle of the strip the rise is nearly 2% of $T$. The cooling lengths are 371 to 616 nm, short beside arms of 5000 nm.

At $\mu_1=0.20$ and $\mu_2=0.10$ eV,

$$S_1=-\frac{14.66\times0.20}{0.20^2+0.0695^2}=-65.4\ \text{µV/K},$$

and likewise $S_2=-98.8$ µV/K. Hence $V=(-98.8+65.4)\times3.20=-107$ µV. The back gate is at $3.100\times10^{12}/c_b+0.20=43.35$ V, and the second gate equation gives $V_t=-2.98$ V.

One point per region, counterclockwise in the plane $(\mu_1,\mu_2)$:

| $\mu_1,\mu_2$ (eV) | $V_b,V_t$ (V) | $V$ (µV) |
|---|---|---|
| 0.20, 0.10 | 43.35, −2.98 | −107 |
| 0.10, 0.20 | 12.52, 3.28 | +107 |
| −0.15, 0.15 | −25.40, 5.23 | −529 |
| −0.20, −0.10 | −43.35, 2.98 | +107 |
| −0.10, −0.20 | −12.52, −3.28 | −107 |
| 0.15, −0.15 | 25.40, −5.23 | +529 |

The four unipolar signals are weaker because two coefficients of the same sign partly cancel. With opposite doping their magnitudes add.

**Q:** Could the junction's built-in field produce the map instead?

**A:** Not by itself, in a simple estimate. In equilibrium the built-in field is $-\partial_x\mu$. If light adds a small conductivity $\delta\sigma$, the extra carriers carry $-\delta\sigma\,\partial_x\mu$. At open circuit this is balanced by $K_0E$, so

$$V_{\rm field}=-\int E\,dx=-\delta\sigma\int_{\mu_1}^{\mu_2}\frac{d\mu}{K_0(\mu)} .$$

The integrand is positive, so the sign changes only at $\mu_1=\mu_2$: two regions. For photons of 2 eV, an assumed carrier lifetime of 1 ps, and both carrier types moving with the stated mobility, this adds −102 µV to the −529 µV at the third point. At the first it adds +12 µV to −107 µV. It therefore moves the outer boundaries, but for these inputs the summed map, computed for densities up to $4\times10^{12}$ cm$^{-2}$ of either sign, still has six regions. These field voltages are overestimates for a sharp junction. With a half width of 50 nm, a uniform $\delta\sigma$ would need a peak current of 1.1 µA at the third point, while the absorbed photons can supply at most 0.23 µA, because carriers are swept out of the junction in much less than 1 ps. A drift-diffusion estimate that conserves the photocarriers gives roughly −20 to −25 µV there and about +9 µV at the first point.

**Q:** How close is this to a real device?

**A:** The mobility and floor are rough typical values for graphene on SiO2, and a peak near 100 µV/K is the right order at room temperature. The cooling rate and carrier lifetime are less certain, so the microvolt values are illustrative. Real junctions are not abrupt. A $\tanh$ profile of $\mu$ with a half width of 50 nm, with the heat equation solved by finite differences, changes the voltages by about 0.3% at the unipolar points and 1.4% at the other two. This estimate assumes local $S$ and $\kappa$. The mean free path implied by the stated mobility is 50 to 100 nm at these dopings, comparable to the junction width, so it shows only that the correction is small within a diffusive model.

If all the heat entered the oxide where the light is absorbed and flowed straight down, with no interface resistance and an oxide thermal conductivity of 1.4 W/mK, the lattice would warm by roughly 0.13 K, averaged over the spot with the light intensity as weight. Sideways spreading by the electrons lowers this figure. The largest oxide field at the six tabulated points is 1.7 MV/cm, against a rough breakdown field of 10 MV/cm. For a 3.5 eV barrier and a tunnelling mass of 0.4 electron masses, the triangular-barrier tunnelling factor at the field $(V_t-\mu_2)/d=1.69$ MV/cm, with $d=30$ nm, is about $e^{-167}$.

I have not sized phonon drag, unequal electron and hole mobilities, or charge puddles beyond the conductivity floor. Offset doping shifts the centre of the map. Strong inhomogeneity can break the assumption of uniform halves, and then the argument for exactly six regions no longer applies.
